**Stress-domain width on a cubic (001) surface from force-monopole relaxation**

Walls between domains whose surface stress $\sigma_{xx}$ differs by $F_0$ act as force monopoles, and stripes of period $2l$ and area fraction $p$ have the energy per area $[C_1-C_2\ln(l\sin\pi p/\pi a)]/l$, lowest at $p=1/2$ and $l_0=\pi a\,e^{1+C_1/C_2}$. Here $C_1$ is the wall energy per length, $a$ the Lorentzian half-width of a wall force, $C_2=AF_0^2/2\pi$, and $A$ the surface compliance in $u_x(q)=Af(q)/|q|$ for $x$ along $[110]$. The program asserts the closed form of $A$, its isotropic limit, the decoupling of $u_y$ and the energy identity against a Chebyshev collocation solution of the Navier equations, and the smeared logarithmic kernel against quadrature. It asserts the closed-form stripe energy against the explicit Fourier series, a real-space sum and an FFT of the stress profile, and the equivalent cutoff and finite-width correction for Gaussian walls. Direct minimisation of the series energy is compared with $l_0$, its finite-size shift, its slope in $F_0$ and the strain law $\cos\pi p=\varepsilon/\varepsilon_c$ with $\varepsilon_c=\pi C_2/F_0l_0$, and a grid scan and an isolated stripe test the threshold. For round model parameters in eV and Å the output gives $A=1.791$ Å$^3$/eV, $C_2=2.851$ meV/Å, $l_0=1140$ Å and $\varepsilon_c=7.86\times10^{-5}$. Changing $F_0$ by ten per cent moves $l_0$ to about 2590 Å or 620 Å.

## Verification by program

```python
# Stress domains on a cubic (001) surface, walls along y=[-110], x=[110], solid at z<0.
# Units eV and angstrom. Surface stress sigma_xx jumps by +-F0 at the walls (force monopoles).
# Period L=2l, p = fraction with the larger sigma_xx, C1 = wall energy per length,
# a = Lorentzian half-width of a wall force. Results under test:
#   u_x(q) = A f(q)/|q|, A = sqrt(s11(2 s13+s55+2 sqrt(s11 s33))), isotropic A=(1-nu)/mu
#   e_el = -(C2/2l) ln(1+sin^2(pi p)/sinh^2(pi a/l)) -> -(C2/l) ln(l sin(pi p)/(pi a)),
#   C2 = A F0^2/(2 pi); optimum p=1/2, l0 = pi a exp(1+C1/C2), e=-C2/l0;
#   with strain eps: cos(pi p)=eps/eps_c, l=l0/sin(pi p), eps_c = pi C2/(F0 l0).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf
pi = np.pi
c11, c12, c44, F0, a, C1 = 1.0, 0.4, 0.5, 0.1, 4.0, 0.010

def rotated_tensor(k11, k12, k44):
    d = np.eye(3)
    C = k12*np.einsum('ij,kl->ijkl', d, d) + k44*(np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        C[i, i, i, i] = k11
    R = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, np.sqrt(2)]])/np.sqrt(2)
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, C)

def compliances(k11, k12, k44):
    S = np.linalg.inv(np.array([[(k11+k12)/2+k44, k12], [k12, k11]]))
    return S[0, 0], S[1, 1], S[0, 1], 1/k44

def A_formula(k11, k12, k44):
    s11, s33, s13, s55 = compliances(k11, k12, k44)
    return np.sqrt(s11*(2*s13+s55+2*np.sqrt(s11*s33)))

def navier(C, q, N=70, H=20.0):
    """Collocation for surface stress Re exp(iqx); surface traction = d sigma/dx."""
    t = np.cos(pi*np.arange(N+1)/N)
    c = np.r_[2, np.ones(N-1), 2]*(-1.0)**np.arange(N+1)
    D = np.outer(c, 1/c)/(t[:, None]-t[None, :]+np.eye(N+1))
    D -= np.diag(D.sum(1)); D *= 2/H
    n, I = N+1, np.eye(N+1)
    M = np.zeros((3*n, 3*n), complex); rhs = np.zeros(3*n, complex)
    for i in range(3):
        for k in range(3):
            B = -q*q*C[i, 0, k, 0]*I + 1j*q*(C[i, 0, k, 2]+C[i, 2, k, 0])*D + C[i, 2, k, 2]*D@D
            B[0] = 1j*q*C[i, 2, k, 0]*I[0] + C[i, 2, k, 2]*D[0]
            B[-1] = I[-1]*(i == k)
            M[i*n:(i+1)*n, k*n:(k+1)*n] = B
    f = 1j*q
    rhs[0] = f
    U = np.linalg.solve(M, rhs).reshape(3, n)
    G = np.zeros((3, 3, n), complex)
    G[:, 0] = 1j*q*U; G[:, 2] = U@D.T
    dens = 0.25*np.einsum('ijkl,ijz,klz->z', C, G.conj(), G).real
    m = np.arange(n)
    moments = np.array([2/(1-j*j) if j % 2 == 0 else 0.0 for j in m])
    w = np.linalg.solve(np.cos(np.outer(m, np.arccos(t))), moments)*H/2
    return U[:, 0]*q/f, w@dens, 0.5*(1j*q*U[0, 0]).real

C = rotated_tensor(c11, c12, c44)
A = A_formula(c11, c12, c44)
s11, s33, s13, s55 = compliances(c11, c12, c44)
for q in (1.0, 2.0):
    resp, bulk, surf = navier(C, q)
    assert abs(resp[0]-A) < 1e-7 and abs(resp[1]) < 1e-9 and abs(resp[2].real) < 1e-7
    assert abs(surf+2*bulk) < 1e-7 and abs(surf+bulk+A*q/4) < 1e-7
A_num = resp[0].real
beta = np.sqrt(np.roots([s11, -(2*s13+s55), s33]).astype(complex))
for b in beta:
    Mx = -C[:, 0, :, 0] + 1j*b*(C[:, 0, :, 2]+C[:, 2, :, 0]) + b*b*C[:, 2, :, 2]
    assert abs(np.linalg.det(Mx[np.ix_([0, 2], [0, 2])])) < 1e-12 and b.real > 0
assert abs(s11*beta.sum()-A_num) < 1e-7
mu = (c11-c12+3*c44)/5; K = (c11+2*c12)/3; nu = (3*K-2*mu)/(2*(3*K+mu))
A_iso = (1-nu)/mu
assert abs(navier(rotated_tensor(K+4*mu/3, K-2*mu/3, mu), 1.0)[0][0]-A_iso) < 1e-7
assert abs(A_formula(K+4*mu/3, K-2*mu/3, mu)-A_iso) < 1e-12

# smeared logarithmic kernel: from the Fourier integral and from the real-space convolution
b = 2*a
for x in (3*b, 10*b):
    four = quad(lambda k: -2*np.sin(k*x/2)**2*np.exp(-k*b)/k, 0, 50/b, limit=2000)[0]
    assert abs(four+0.5*np.log(1+x*x/b**2)) < 1e-7
    g = lambda th: np.log(abs(x-b*np.tan(th)))/pi
    th0 = np.arctan(x/b)
    conv = quad(g, -pi/2, th0, limit=400)[0]+quad(g, th0, pi/2, limit=400)[0]
    assert abs(conv-0.5*np.log(x*x+b*b)) < 1e-6

C2 = A*F0**2/(2*pi)
closed = lambda l, p: -C2/(2*l)*np.log1p(np.sin(pi*p)**2/np.sinh(pi*a/l)**2)

def series(l, p):
    L = 2*l; n = np.arange(1, int(40*l/(2*pi*a))+20); k = 2*pi*n/L
    f2 = np.abs(F0/L*(1-np.exp(-1j*k*p*L))*np.exp(-k*a))**2
    return -np.sum(A_num*f2/k)

def realspace(l, p):
    L, w = 2*l, 2*l*p
    def part(N):
        X = np.arange(-N, N+1)*L
        return np.sum(np.log(((X+w)**2+b*b)*((X-w)**2+b*b)/(X*X+b*b)**2))
    return -0.5/L*F0**2*A_num/(2*pi)*(2*part(40000)-part(20000))

def fft_energy(step, l, p, images, N=1024):
    L = 2*l; x = np.arange(N)*L/N
    X = x[None, :]-L*np.arange(-images, images+1)[:, None]
    sq = np.fft.fft(F0*(step(X)-step(X-p*L)).sum(0))/N
    return -0.5*np.sum(A_num*np.abs(2*pi*np.fft.fftfreq(N, L/N))*np.abs(sq)**2)

for l, p in ((20*a, 0.5), (20*a, 0.23), (3*a, 0.7)):
    ref = closed(l, p)
    assert abs(series(l, p)/ref-1) < 1e-7 and abs(realspace(l, p)/ref-1) < 1e-6
    assert abs(fft_energy(lambda X: np.arctan(X/a)/pi, l, p, 1000)/ref-1) < 1e-6
for l in (20*a, 40*a):
    lam = -series(l, 0.5)*l/C2
    assert abs(lam-np.log(l/(pi*a))-(pi*a/l)**2/3) < 0.2*(pi*a/l)**4+1e-6
sg = 4.0; a_gauss = sg/2*np.exp(-np.euler_gamma/2)
for l in (20*sg, 40*sg):
    lam = -fft_energy(lambda X: 0.5*erf(X/(np.sqrt(2)*sg)), l, 0.5, 3)*l/C2
    assert abs(lam-np.log(l/(pi*a_gauss))+pi**2*sg**2/(6*l*l)) < 10*(sg/l)**4+1e-6

def best_width(c1, scale=1.0):
    r = minimize_scalar(lambda y: c1/np.exp(y)+scale*series(np.exp(y), 0.5), method='bounded',
                        bounds=(np.log(2*a), np.log(1e4*a)), options={'xatol': 1e-10})
    return np.exp(r.x), r.fun
width = lambda c1, c2: pi*a*np.exp(1+c1/c2)
for ratio in (0.5, 1.0, 2.0, 3.0, 5.0):
    ln, en = best_width(ratio*C2); x2 = np.exp(-2*(1+ratio))
    assert abs(ln/width(ratio*C2, C2)-1+x2) < 2*x2*x2+2e-6 and en < 0
l0 = width(C1, C2); x2 = np.exp(-2*(1+C1/C2))
l_num, e_num = best_width(C1)
assert abs(l_num/l0-1+x2) < 2e-6 and abs(e_num*l0/C2+1) < x2
h = 1e-2
slope = np.log(best_width(C1, (1+h)**2)[0]/best_width(C1, (1-h)**2)[0])/np.log((1+h)/(1-h))
assert abs(slope/(-2*C1/C2)-1) < 1e-3

eps_c = pi*C2/(F0*l0)
found = {}
for frac in (0.0, 0.5, -0.8):
    fun = lambda v: 1e6*(C1/np.exp(v[0])+series(np.exp(v[0]), v[1])+F0*frac*eps_c*(v[1]-0.5))
    r = minimize(fun, [np.log(100*a), 0.4], method='Nelder-Mead',
                 bounds=[(np.log(2*a), np.log(1e4*a)), (0.01, 0.99)],
                 options={'xatol': 1e-7, 'fatol': 1e-11, 'maxiter': 2000})
    pf = np.arccos(frac)/pi
    assert abs(r.x[1]-pf) < 1e-3 and abs(np.exp(r.x[0])*np.sin(pi*pf)/l0-1) < 2e-3
    found[frac] = (np.exp(r.x[0]), r.x[1])
Lg, Pg = np.meshgrid(np.geomspace(a, 1e7*a, 900), np.geomspace(1e-3, 0.999, 400))
excess = lambda eps: (C1/Lg+closed(Lg, Pg)+F0*eps*Pg).min()
assert excess(0.98*eps_c) < 0 < excess(1.02*eps_c)
# isolated stripe: largest strain at which two opposite monopoles still lower the energy
gain = lambda y: -(A_num*F0**2/(2*pi)*np.log1p(np.exp(2*y)/b**2)-2*C1)/(F0*np.exp(y))
r = minimize_scalar(gain, method='bounded', bounds=(np.log(a), np.log(1e5*a)), options={'xatol': 1e-10})
assert abs(-r.fun/eps_c-1) < 1e-3 and abs(np.exp(r.x)/(2*l0/pi)-1) < 1e-3

nm = const.angstrom/const.nano
C2_iso = A_iso*F0**2/(2*pi)
print(f"c11, c12, c44 = {c11}, {c12}, {c44} eV/A^3")
print(f"F0 = {F0} eV/A^2, a = {a} A, C1 = {1e3*C1:.1f} meV/A")
print(f"c'11, c'33, c'13, c'55 = {C[0,0,0,0]:.3f}, {C[2,2,2,2]:.3f}, {C[0,0,2,2]:.3f}, {C[0,2,0,2]:.3f} eV/A^3")
print(f"s11, s33, s13, s55 = {s11:.4f}, {s33:.4f}, {s13:.4f}, {s55:.4f} A^3/eV")
print(f"beta = {beta[0].real:.4f} +- {abs(beta[0].imag):.4f} i, beta1+beta2 = {beta.sum().real:.4f}")
print(f"A formula = {A:.6f} A^3/eV, A collocation = {A_num:.6f} A^3/eV")
print(f"|u_z| response (in quadrature) = {abs(resp[2]):.4f} A^3/eV")
print(f"C2 = {1e3*C2:.4f} meV/A = {C2*const.e/const.angstrom/const.pico:.3f} pJ/m")
print(f"C1/C2 = {C1/C2:.4f}, exp(1+C1/C2) = {np.exp(1+C1/C2):.2f}, pi a = {pi*a:.3f} A")
print(f"l0 = {l0:.1f} A = {l0*nm:.1f} nm")
print(f"period 2 l0 = {2*l0:.1f} A = {2*l0*nm:.1f} nm")
print(f"l from series minimisation = {l_num:.2f} A, l0 = {l0:.2f} A")
print(f"relative shift = {l_num/l0-1:.3e}, predicted = {-x2:.3e}")
print(f"a exp(C1/C2) = {a*np.exp(C1/C2):.1f} A")
print(f"wall term C1/l0 = {1e6*C1/l0:.3f} micro-eV/A^2")
print(f"elastic term at l0 = {1e6*series(l0, 0.5):.3f} micro-eV/A^2")
print(f"e_min = -C2/l0 = {-1e6*C2/l0:.4f} micro-eV/A^2, numerical = {1e6*e_num:.4f} micro-eV/A^2")
print(f"check l = 20a, p = 0.23: closed {1e6*closed(20*a, 0.23):.4f}, real space {1e6*realspace(20*a, 0.23):.4f} micro-eV/A^2")
print(f"Gaussian wall s = {sg} A: equivalent a = {a_gauss:.4f} A, a/s = {a_gauss/sg:.4f}")
print(f"Voigt mu = {mu:.3f} eV/A^3, K = {K:.3f} eV/A^3, nu = {nu:.4f}")
print(f"isotropic A = {A_iso:.4f} A^3/eV, C2 = {1e3*C2_iso:.4f} meV/A, C1/C2 = {C1/C2_iso:.4f}")
print(f"isotropic l0 = {width(C1, C2_iso):.1f} A, A ratio = {A_iso/A:.4f}, l0 ratio = {width(C1, C2_iso)/l0:.4f}")
print(f"d ln l0/d ln F0: formula {-2*C1/C2:.3f}, numerical {slope:.3f}")
for fac in (0.9, 1.1):
    print(f"F0 = {fac*F0:.2f} eV/A^2: C2 = {1e3*C2*fac**2:.4f} meV/A, l0 = {width(C1, C2*fac**2):.1f} A")
print(f"eps_c = {eps_c:.4e}, isolated-stripe value = {-r.fun:.4e}")
print(f"stripe width 2 l0/pi = {2*l0/pi:.1f} A, numerical = {np.exp(r.x):.1f} A")
ph = np.arccos(0.5)/pi
print(f"eps = eps_c/2 = {eps_c/2:.4e}: p = {ph:.4f}, l = {l0/np.sin(pi*ph):.1f} A")
print(f"eps = eps_c/2 numerical: p = {found[0.5][1]:.4f}, l = {found[0.5][0]:.1f} A")
print(f"eps = 0 numerical: p = {found[0.0][1]:.4f}, l = {found[0.0][0]:.1f} A")
print("finished without a failed check")
```

Output:

```
c11, c12, c44 = 1.0, 0.4, 0.5 eV/A^3
F0 = 0.1 eV/A^2, a = 4.0 A, C1 = 10.0 meV/A
c'11, c'33, c'13, c'55 = 1.200, 1.000, 0.400, 0.500 eV/A^3
s11, s33, s13, s55 = 0.9615, 1.1538, -0.3846, 2.0000 A^3/eV
beta = 0.9315 +- 0.4772 i, beta1+beta2 = 1.8630
A formula = 1.791377 A^3/eV, A collocation = 1.791377 A^3/eV
|u_z| response (in quadrature) = 0.6687 A^3/eV
C2 = 2.8511 meV/A = 4.568 pJ/m
C1/C2 = 3.5075, exp(1+C1/C2) = 90.69, pi a = 12.566 A
l0 = 1139.7 A = 114.0 nm
period 2 l0 = 2279.3 A = 227.9 nm
l from series minimisation = 1139.52 A, l0 = 1139.66 A
relative shift = -1.216e-04, predicted = -1.216e-04
a exp(C1/C2) = 133.5 A
wall term C1/l0 = 8.775 micro-eV/A^2
elastic term at l0 = -11.276 micro-eV/A^2
e_min = -C2/l0 = -2.5017 micro-eV/A^2, numerical = -2.5018 micro-eV/A^2
check l = 20a, p = 0.23: closed -52.0685, real space -52.0685 micro-eV/A^2
Gaussian wall s = 4.0 A: equivalent a = 1.4986 A, a/s = 0.3747
Voigt mu = 0.420 eV/A^3, K = 0.600 eV/A^3, nu = 0.2162
isotropic A = 1.8662 A^3/eV, C2 = 2.9701 meV/A, C1/C2 = 3.3669
isotropic l0 = 990.2 A, A ratio = 1.0417, l0 ratio = 0.8689
d ln l0/d ln F0: formula -7.015, numerical -7.018
F0 = 0.09 eV/A^2: C2 = 2.3094 meV/A, l0 = 2594.7 A
F0 = 0.11 eV/A^2: C2 = 3.4498 meV/A, l0 = 620.0 A
eps_c = 7.8593e-05, isolated-stripe value = 7.8597e-05
stripe width 2 l0/pi = 725.5 A, numerical = 725.4 A
eps = eps_c/2 = 3.9296e-05: p = 0.3333, l = 1316.0 A
eps = eps_c/2 numerical: p = 0.3333, l = 1315.8 A
eps = 0 numerical: p = 0.5000, l = 1139.5 A
finished without a failed check
```
